**Contour-integrated occupation matrix for two scattering wells**

The program computes the $l=1$ occupation matrix $n$ of one site from the site Green function $G(z)$, integrated over complex energy $z$ up to the Fermi energy. It asserts agreement within $2\times10^{-4}$ with squared projections of states diagonalized in a cylinder, for the sphere trace, for two fixed projectors and for a tilted bond. It also asserts that the solution pairs $(R,H)$, $(Z,J)$ and the origin-normalized pair $(f,\chi)$ give the same occupations. The irregular $(R,H)$ term is asserted to carry the sphere weight of the isolated-site level, 0.944742. For the unit-normalized energy-dependent projector, a zero of $N(z)=\int_0^S f^2r^2dr$ is located and the residue there is asserted to be $-1/2$. The output shows occupations of 0.467666 ($\sigma$) and 0.944795 ($\pi$), and a wrong value near $-141$ when $f^2$ is replaced by $|f|^2$ on the contour.

## Program and output

```python
# Result under test: the l=1 occupation matrix of one site in a two-site cluster,
#   n = -(1/pi) Im  integral over complex z of the sphere trace of G(r,r;z),
# where G is built from energy-dependent radial solutions and multiple scattering.
# Independent road: diagonalize the same two-well Hamiltonian in a cylinder and
# sum squared projections of its occupied states (no scattering theory).
# Symbols (atomic units inside): S sphere radius, R site distance, depth well depth,
# f regular and chi irregular solution fixed at the origin, h outgoing wave,
# t one-site t matrix, back = back-scattering part of the Green function.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jn_zeros, jv, lpmv, spherical_jn, factorial

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
depth, S, R = 130.0 / EV, 1.20 / ANG, 2.45 / ANG

# radial and angular Gauss grids, and a running-integral matrix on the radial grid
NR = 40
gx, gw = np.polynomial.legendre.leggauss(NR)
r, wr = S * (gx + 1) / 2, S * gw / 2
xr, w2 = r / S, wr * r**2
leg = np.polynomial.legendre.legvander(gx, NR)
run = np.empty((NR, NR))
run[:, 0] = gx + 1
for q in range(1, NR):
    run[:, q] = (leg[:, q + 1] - leg[:, q - 1]) / (2 * q + 1)
cumulative = run @ np.linalg.inv(leg[:, :NR]) * S / 2
ax, aw = np.polynomial.legendre.leggauss(36)


def pbar(l, m, x):
    """Associated Legendre function with unit norm on [-1, 1]."""
    return np.sqrt((2*l + 1) / 2 * factorial(l - m) / factorial(l + m)) * lpmv(m, l, x)


# ---------- independent road: two wells in a large cylinder ----------
def cylinder_states(m, kmax=8.5, radius=9.0, margin=8.5):
    length = R + 2 * margin
    zeros = jn_zeros(m, 30)
    kr = zeros / radius
    kz = np.arange(1, int(kmax * length / np.pi) + 1) * np.pi / length
    i, n = np.nonzero(kr[:, None]**2 + kz[None, :]**2 < kmax**2)
    norm = np.sqrt(2) / (radius * np.abs(jv(m + 1, zeros))) * np.sqrt(2 / length)
    rho = (r[:, None] * np.sqrt(1 - ax**2)[None, :]).ravel()
    weight = (w2[:, None] * aw[None, :]).ravel()
    well = (-depth * (1 - xr**2)**2)[:, None] * np.ones(len(ax))[None, :]
    bess = jv(m, rho[:, None] * kr[None, :]) * norm
    ham = np.diag((kr[i]**2 + kz[n]**2) / 2)
    first = None
    for centre in (-R / 2, R / 2):
        height = (r[:, None] * ax[None, :]).ravel() + centre + length / 2
        basis = bess[:, i] * np.sin(height[:, None] * kz[None, :])[:, n]
        ham += basis.T @ ((weight * well.ravel())[:, None] * basis)
        if first is None:
            first = basis
    energy, vec = eigh(ham, subset_by_index=[0, 5])
    return energy, (first @ vec).reshape(NR, len(ax), 6)


levels, waves = {}, {}
for m in (0, 1):
    levels[m], waves[m] = cylinder_states(m)
e_fermi = (levels[0][3] + levels[1][1]) / 2
e_bottom = -depth
assert e_fermi < 0
occ = {m: levels[m] < e_fermi for m in (0, 1)}
amp = {m: np.einsum("x,rxs->rs", aw * pbar(1, m, ax), waves[m][:, :, occ[m]])
       for m in (0, 1)}
n_ref = {m: float(np.sum(w2[:, None] * amp[m]**2)) for m in (0, 1)}


# ---------- radial solutions as power series in (r/S)^2 ----------
def series(l, z):
    z = np.atleast_1d(z).astype(complex)
    a = [np.ones_like(z)]
    for n in range(1, 61):
        s = (-depth - z) * a[n - 1]
        if n > 1:
            s = s + 2 * depth * a[n - 2]
        if n > 2:
            s = s - depth * a[n - 3]
        a.append(2 * S**2 * s / (2 * n * (2 * n + 2 * l + 1)))
    return np.array(a)


def solution(l, z):
    a = series(l, z)
    powers = xr[None, :]**(2.0 * np.arange(len(a))[:, None])
    return (a.T @ powers) * xr**float(l)


def edge(l, z):
    a = series(l, z)
    n = np.arange(len(a))[:, None]
    return a.sum(0), ((l + 2 * n) * a).sum(0) / S


def hankel(top, x):
    h = [-1j * np.exp(1j * x) / x, -np.exp(1j * x) * (x + 1j) / x**2]
    for l in range(1, top):
        h.append((2 * l + 1) / x * h[l] - h[l - 1])
    return np.array(h)


def slope(wave, l, k):
    return k * (l * wave[l] / (k * S) - wave[l + 1])


def site(z, m, lmax=8):
    """All l=1 Green-function pieces of the first site at complex energies z."""
    k = np.sqrt(2 * z + 0j)
    h = hankel(lmax + 1, k * S)
    j = np.array([spherical_jn(l, k * S) for l in range(lmax + 2)])
    ls = np.arange(m, lmax + 1)
    t = []
    for l in ls:
        f0, f1 = edge(l, z)
        ratio = -(slope(j, l, k)*f0 - j[l]*f1) / (slope(h, l, k)*f0 - h[l]*f1)
        t.append(ratio / (-2j * k))
    t = np.array(t).T
    lc = np.arange(2 * lmax + 1)
    pb = np.array([pbar(l, m, ax) for l in ls])
    pc = np.array([lpmv(0, l, ax) for l in lc])
    tri = np.einsum("ax,bx,cx,x->abc", pb, pb, pc, aw)
    tri = np.where(np.abs(tri) < 1e-12, 0, tri) * (2 * lc + 1)
    turn = np.array([1, 1j, -1, -1j])
    tri = tri * turn[(ls[:, None, None] - ls[None, :, None] - lc[None, None, :]) % 4]
    hop = hankel(2 * lmax, k * R)
    n = len(ls)
    g = np.zeros((len(z), 2 * n, 2 * n), complex)
    g[:, :n, n:] = np.einsum("abc,cz->zab", tri, -2j * k * hop)
    g[:, n:, :n] = np.einsum("abc,cz->zab", tri * (-1.0)**lc, -2j * k * hop)
    tt = np.concatenate([t, t], axis=1)
    full = np.linalg.solve(np.eye(2 * n) - g * tt[:, None, :], g)
    p = 1 - m
    back, t1 = full[:, p, p], t[:, p]

    f, chi = solution(1, z), solution(-2, z)
    f0, f1 = edge(1, z)
    c0, c1 = edge(-2, z)
    wron = -3 * S

    def expand(value, deriv):
        return (S**2 * (value * c1 - deriv * c0) / wron,
                S**2 * (f0 * deriv - f1 * value) / wron)

    alpha, beta = expand(h[1], slope(h, 1, k))
    aj, bj = expand(j[1], slope(j, 1, k))
    out = alpha[:, None] * f + beta[:, None] * chi
    jin = aj[:, None] * f + bj[:, None] * chi
    scale = 1j / (k * beta * wron)
    pref = 2 / (beta * wron)
    norm = f**2 @ w2

    def project(phi):
        inner = (phi * f * r**2) @ cumulative.T
        double = 2 * (phi * out * inner) @ w2
        return scale**2 * back * ((phi * f) @ w2)**2 + pref * double

    irregular = pref * ((f * out) @ w2)
    zj = scale / t1 * ((f * jin) @ w2)
    tau = t1 + t1 * back * t1
    coeff = scale**2 * back + pref * alpha
    return dict(trace=scale**2 * back * norm + irregular, irregular=irregular,
                zj=zj, zform=tau * (scale / t1)**2 * norm - zj,
                origin=coeff * norm, conj=coeff * (np.abs(f)**2 @ w2),
                unit=project(f) / norm, project=project, norm=norm, jzero=bj / k)


def arc(count):
    x, w = np.polynomial.legendre.leggauss(count)
    mid, rad = (e_bottom + e_fermi) / 2, (e_fermi - e_bottom) / 2
    spin = rad * np.exp(1j * np.pi * (1 - x) / 2)
    return mid + spin, -1j * spin * np.pi / 2 * w


def occupation(values, weights):
    return float(-(values @ weights).imag / np.pi)


z, wz = arc(240)
data = {m: site(z, m) for m in (0, 1)}
n_con = {m: occupation(data[m]["trace"], wz) for m in (0, 1)}
for m in (0, 1):
    # tolerance: finite cylinder basis and finite angular momentum
    assert abs(n_con[m] - n_ref[m]) < 2e-4, (m, n_con[m], n_ref[m])
    d = data[m]
    assert np.max(np.abs(d["zform"] - d["trace"])) < 1e-6
    assert abs(occupation(d["origin"], wz) - n_con[m]) < 1e-7

# irregular term of the (R,H) pair against the isolated-site bound level
def level_condition(e):
    k = np.sqrt(2 * np.array([e]) + 0j)
    h = hankel(2, k * S)
    f0, f1 = edge(1, e)
    return float(((f0 * slope(h, 1, k) - f1 * h[1]) / 1j).real[0])


e_atom = brentq(level_condition, e_bottom + 1e-6, -1e-3, xtol=1e-13)
kap = np.sqrt(-2 * e_atom)
tail_shape = lambda s: np.exp(-kap * (s - S)) * (kap*s + 1) / (kap*S + 1) * (S / s)**2
tail = quad(lambda s: s**2 * tail_shape(s)**2, S, np.inf)[0]
inside = float((solution(1, e_atom)**2 @ w2).real[0])
w_atom = inside / (inside + edge(1, e_atom)[0].real[0]**2 * tail)
rh_share = occupation(data[0]["irregular"], wz)
assert abs(rh_share - (w_atom if e_atom < e_fermi else 0.0)) < 1e-6

# the ZJ term matters only if the t matrix has zeros under the path
phase = np.unwrap(np.angle(data[0]["jzero"]))
t_zero_turns = int(round(abs(phase[-1] - phase[0]) / np.pi))
zj_share = occupation(-data[0]["zj"], wz)
assert (t_zero_turns == 0) == (abs(zj_share) < 1e-6)

# unit-normalized energy-dependent projector: one electron lost per enclosed zero
phase = np.unwrap(np.angle(data[0]["norm"]))
norm_zeros = int(round(-(phase[-1] - phase[0]) / (2 * np.pi)))
n_unit = {m: occupation(data[m]["unit"], wz) for m in (0, 1)}
for m in (0, 1):
    assert abs(n_unit[m] - (n_con[m] - norm_zeros)) < 1e-6

grid = (np.linspace(-4, 4, 50)[:, None] + 1j * np.linspace(0.2, 5, 40)).ravel()
fg = solution(1, grid)
z0 = grid[np.argmin(np.abs(fg**2 @ w2) / (np.abs(fg)**2 @ w2))]
norm_at = lambda e: (solution(1, e)**2 @ w2)[0]
for _ in range(30):
    z0 = z0 - norm_at(z0) * 2e-4 / (norm_at(z0 + 1e-4) - norm_at(z0 - 1e-4))
assert abs(norm_at(z0)) < 1e-9 and z0.imag > 0.15
ring = 0.1 * np.exp(2j * np.pi * np.arange(32) / 32)
loop = site(z0 + ring, 0)
res_unit = np.mean(loop["unit"] * ring)
res_trace = np.mean(loop["trace"] * ring)
assert abs(res_unit + 0.5) < 1e-6 and abs(res_trace) < 1e-7

# fixed projectors, compared with the diagonalized states
fixed = {}
for name, e_nu in (("E_F", e_fermi), ("-V0/2", -depth / 2)):
    phi = solution(1, e_nu).real[0]
    phi = phi / np.sqrt(phi**2 @ w2)
    for m in (0, 1):
        fixed[name, m] = occupation(data[m]["project"](phi[None, :]), wz)
        direct = np.sum(((phi * w2) @ amp[m])**2)
        assert abs(fixed[name, m] - direct) < 2e-4
        assert fixed[name, m] <= n_con[m] + 1e-7

# conjugated norm on the contour is not analytic and must fail
n_conj = {m: occupation(data[m]["conj"], wz) for m in (0, 1)}
assert max(abs(n_conj[m] - n_con[m]) for m in (0, 1)) > 1e-3

# tilted bond: direct three-dimensional angular projection of every occupied state
tilt = np.pi / 6
bond = np.array([np.sin(tilt), 0, np.cos(tilt)])
n_tilt = n_con[1] * np.eye(3) + (n_con[0] - n_con[1]) * np.outer(bond, bond)
ang = 2 * np.pi * np.arange(12) / 12
sn = np.sqrt(1 - ax**2)[:, None]
unit = np.array([sn * np.cos(ang), sn * np.sin(ang), ax[:, None] * np.ones(12)])
axes = np.array([[np.cos(tilt), 0, np.sin(tilt)], [0, 1, 0],
                 [-np.sin(tilt), 0, np.cos(tilt)]])
harm = np.sqrt(3 / (4 * np.pi)) * np.einsum("ai,ixp->axp", axes, unit)
n_direct = np.zeros((3, 3))
for m, part in ((0, np.ones(12) / np.sqrt(2 * np.pi)),
                (1, np.cos(ang) / np.sqrt(np.pi)), (1, np.sin(ang) / np.sqrt(np.pi))):
    c = np.einsum("axp,x,p,rxs->ars", harm, aw, part * 2 * np.pi / 12,
                  waves[m][:, :, occ[m]])
    n_direct += np.einsum("r,ars,brs->ab", w2, c, c)
assert np.max(np.abs(n_direct - n_tilt)) < 2e-4

# ---------- printed numbers ----------
print(f"well depth V0 = {depth*EV:.1f} eV")
print(f"sphere radius S = {S*ANG:.2f} angstrom, site distance = {R*ANG:.2f} angstrom")
print("sigma levels (lowest four):", np.round(levels[0][:4] * EV, 3), "eV")
print("pi levels (lowest two):", np.round(levels[1][:2] * EV, 3), "eV")
print(f"Fermi energy = {e_fermi*EV:.3f} eV = {e_fermi:.5f} hartree")
print(f"contour start = {e_bottom*EV:.1f} eV")
print(f"occupied sigma states = {occ[0].sum()}, occupied pi states per m = {occ[1].sum()}")
for m, name in ((0, "sigma"), (1, "pi")):
    print(f"{name}: contour occupation = {n_con[m]:.6f}, from states = {n_ref[m]:.6f}")
print(f"p-shell trace per spin = {n_con[0] + 2*n_con[1]:.5f} electrons")
for count in (20, 60, 120, 240):
    zc, wc = arc(count)
    val = [occupation(site(zc, m)["trace"], wc) for m in (0, 1)]
    print(f"contour nodes {count}: sigma {val[0]:.6f}, pi {val[1]:.6f}")
for top in (2, 4, 6, 8):
    val = [occupation(site(z, m, top)["trace"], wz) for m in (0, 1)]
    print(f"largest l = {top}: sigma {val[0]:.6f}, pi {val[1]:.6f}")
print(f"isolated-site p level = {e_atom*EV:.3f} eV, its sphere weight = {w_atom:.6f}")
print(f"share of irregular term, (R,H) pair = {rh_share:.6f} electrons")
print(f"share of irregular term, (Z,J) pair = {abs(zj_share):.1e} electrons (magnitude)")
print(f"phase half-turns from zeros of t under the path = {t_zero_turns}")
for m, name in ((0, "sigma"), (1, "pi")):
    print(f"{name}: origin-normalized, regular term only = "
          f"{occupation(data[m]['origin'], wz):.6f}")
    print(f"{name}: unit-normalized energy-dependent projector = {n_unit[m]:.6f}")
    print(f"{name}: fixed projector at E_F = {fixed['E_F', m]:.6f}, "
          f"at -V0/2 = {fixed['-V0/2', m]:.6f}")
    print(f"{name}: wrong result with |f|^2 on the contour = {n_conj[m]:.6f}")
print(f"zeros of N(z) under the path = {norm_zeros}")
print(f"a zero of N(z): real part {z0.real*EV:.3f} eV, imaginary part {z0.imag*EV:.3f} eV")
print(f"residue there, unit-normalized projector = {res_unit.real:.6f}")
print(f"residue there, sphere trace = {abs(res_trace):.1e} (magnitude)")
print(f"bond tilt = {np.degrees(tilt):.0f} degrees from z in the xz plane")
for name, row in zip("xyz", n_tilt):
    print(f"tilted occupation matrix, row {name}:", " ".join(f"{v:.5f}" for v in row))
print(f"largest deviation from direct projection = {np.max(np.abs(n_direct-n_tilt)):.1e}")
print("done: every assertion held")
```

Printed output:

```
well depth V0 = 130.0 eV
sphere radius S = 1.20 angstrom, site distance = 2.45 angstrom
sigma levels (lowest four): [-57.389 -57.32  -15.796 -14.285] eV
pi levels (lowest two): [-15.182 -14.932] eV
Fermi energy = -14.608 eV = -0.53685 hartree
contour start = -130.0 eV
occupied sigma states = 3, occupied pi states per m = 2
sigma: contour occupation = 0.467666, from states = 0.467669
pi: contour occupation = 0.944795, from states = 0.944801
p-shell trace per spin = 2.35726 electrons
contour nodes 20: sigma 0.529940, pi 0.891922
contour nodes 60: sigma 0.468194, pi 0.944283
contour nodes 120: sigma 0.467666, pi 0.944795
contour nodes 240: sigma 0.467666, pi 0.944795
largest l = 2: sigma 0.467699, pi 0.944819
largest l = 4: sigma 0.467665, pi 0.944796
largest l = 6: sigma 0.467666, pi 0.944795
largest l = 8: sigma 0.467666, pi 0.944795
isolated-site p level = -15.057 eV, its sphere weight = 0.944742
share of irregular term, (R,H) pair = 0.944742 electrons
share of irregular term, (Z,J) pair = 3.3e-13 electrons (magnitude)
phase half-turns from zeros of t under the path = 0
sigma: origin-normalized, regular term only = 0.467666
sigma: unit-normalized energy-dependent projector = 0.467666
sigma: fixed projector at E_F = 0.466823, at -V0/2 = 0.210473
sigma: wrong result with |f|^2 on the contour = -140.979323
pi: origin-normalized, regular term only = 0.944795
pi: unit-normalized energy-dependent projector = 0.944795
pi: fixed projector at E_F = 0.944533, at -V0/2 = 0.400938
pi: wrong result with |f|^2 on the contour = -140.493804
zeros of N(z) under the path = 0
a zero of N(z): real part -6.505 eV, imaginary part 25.664 eV
residue there, unit-normalized projector = -0.500000
residue there, sphere trace = 2.5e-17 (magnitude)
bond tilt = 30 degrees from z in the xz plane
tilted occupation matrix, row x: 0.82551 0.00000 -0.20660
tilted occupation matrix, row y: 0.00000 0.94480 0.00000
tilted occupation matrix, row z: -0.20660 0.00000 0.58695
largest deviation from direct projection = 5.7e-06
done: every assertion held
```
